# Fermi-Dirac smearing and the Jahn-Teller distortion of a singly occupied doublet: verification in Python

```python
# Result under test: one electron in a spin-polarized doublet with levels -F*Q, +F*Q
# and lattice energy K*Q^2/2 loses its Jahn-Teller distortion under Fermi-Dirac
# smearing when kT reaches E_JT = F^2/(2K), the zero-temperature stabilization.
# Q: distortion (nm), F: coupling (eV/nm), K: stiffness (eV/nm^2), kT: smearing (eV).
# Free energies are built from occupations and entropy with a numerically solved
# chemical potential; minima and thresholds are then compared with closed formulas.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, xlogy, logsumexp

F, K = 4.0, 400.0
Q0, E_JT = F / K, F**2 / (2 * K)
meV = 1e-3


def chemical_potential(levels, kT, electrons):
    def excess(mu):
        return expit((mu - levels) / kT).sum() - electrons
    return brentq(excess, levels.min() - 50 * kT, levels.max() + 50 * kT,
                  xtol=1e-16, rtol=1e-15, maxiter=500)


def electronic(levels, kT, electrons=1):
    """Band energy, free energy and occupations at fixed electron number."""
    levels = np.asarray(levels, dtype=float)
    mu = chemical_potential(levels, kT, electrons)
    filled = expit((mu - levels) / kT)
    empty = expit((levels - mu) / kT)
    band = np.sum(filled * levels)
    minus_TS = kT * np.sum(xlogy(filled, filled) + xlogy(empty, empty))
    return band, band + minus_TS, filled


def doublet(Q):
    return np.array([-F * Q, F * Q])


def free_energy(Q, kT, levels_of_Q=doublet, electrons=1):
    """Free energy per cell; 'electrons' equals the number of cells sampled."""
    return electronic(levels_of_Q(Q), kT, electrons)[1] / electrons + K * Q**2 / 2


def equilibrium(kT, levels_of_Q=doublet):
    found = minimize_scalar(lambda Q: free_energy(Q, kT, levels_of_Q),
                            bounds=(0, 1.5 * Q0), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, free_energy(0.0, kT, levels_of_Q) - found.fun


def curvature(function, step=2e-5):
    return (function(step) - 2 * function(0.0) + function(-step)) / step**2


def threshold(levels_of_Q=doublet, electrons=1):
    """Smearing at which the curvature at Q = 0 changes sign."""
    return brentq(lambda kT: curvature(
        lambda Q: free_energy(Q, kT, levels_of_Q, electrons)),
        0.5 * E_JT, 4 * E_JT, xtol=1e-12)


# Zero temperature, integer occupation of the lowest level
cold = minimize_scalar(lambda Q: doublet(Q).min() + K * Q**2 / 2,
                       bounds=(0, 3 * Q0), method="bounded",
                       options={"xatol": 1e-10})
assert abs(cold.x / Q0 - 1) < 1e-5 and abs(-cold.fun / E_JT - 1) < 1e-8
print(f"coupling F = {F:.1f} eV/nm, stiffness K = {K:.0f} eV/nm^2")
print(f"zero-temperature distortion Q0 = {cold.x:.4f} nm")
print(f"zero-temperature stabilization E_JT = {-cold.fun/meV:.2f} meV")

# Closed free energy against its definition
for kT in (0.4 * E_JT, E_JT, 2.5 * E_JT):
    for Q in (0.0, 0.3 * Q0, 1.2 * Q0):
        closed = K * Q**2 / 2 - 2 * kT * np.log(2 * np.cosh(F * Q / (2 * kT)))
        assert abs(free_energy(Q, kT) - closed) < 1e-12

# Threshold of the linear model
kT_c = threshold()
assert abs(kT_c / E_JT - 1) < 1e-5
print(f"threshold smearing from curvature = {kT_c/meV:.3f} meV")
print(f"same threshold as kT/k = {kT_c*const.e/const.k:.0f} K")

# Distortion and gain from direct minimization, against q = tanh(q/t)
print("smearing (meV) | Q/Q0 | free-energy gain (meV)")
for kT in np.array([5, 10, 15, 18, 19, 25, 50]) * meV:
    Q, gain = equilibrium(kT)
    t = kT / E_JT
    q = brentq(lambda y: np.tanh(y / t) - y, 1e-6, 1.0) if t < 1 else 0.0
    assert abs(Q / Q0 - q) < 1e-4
    assert abs(gain - E_JT * (2 * t * np.log(np.cosh(q / t)) - q**2)) < 1e-9
    print(f"  {kT/meV:4.0f} | {Q/Q0:.4f} | {abs(gain)/meV:.4f}")

# No distant minimum at or above threshold: energy rises all the way
for kT in (E_JT, 1.05 * E_JT, 3 * E_JT):
    path = [free_energy(Q, kT) for Q in np.linspace(0, 3 * Q0, 61)]
    assert np.all(np.diff(path) > 0)

# Square-root law just below threshold
t = 0.99
q_near = equilibrium(t * E_JT)[0] / Q0
q_law = np.sqrt(3 * t**2 * (1 - t))
assert abs(q_near / q_law - 1) < 0.01
print(f"at kT = 0.99 E_JT: Q/Q0 = {q_near:.4f}, square-root law {q_law:.4f}")


# Two-component mode: diagonalize the coupling matrix along an oblique direction
def two_component(Q, angle=0.7):
    x, y = Q * np.cos(angle), Q * np.sin(angle)
    return np.linalg.eigvalsh(F * np.array([[x, y], [y, -x]]))


assert abs(threshold(two_component) / E_JT - 1) < 1e-5

# Two different modes coupled to the same splitting
F_modes, K_modes = np.array([4.0, 3.0]), np.array([400.0, 900.0])


def softest(kT, h=1e-4):
    def total(a, b):
        Q = np.array([a, b])
        s = F_modes @ Q
        return electronic([-s, s], kT)[1] + np.sum(K_modes * Q**2) / 2
    aa = (total(h, 0) - 2 * total(0, 0) + total(-h, 0)) / h**2
    bb = (total(0, h) - 2 * total(0, 0) + total(0, -h)) / h**2
    ab = (total(h, h) - total(h, -h) - total(-h, h) + total(-h, -h)) / (4 * h**2)
    return np.linalg.eigvalsh([[aa, ab], [ab, bb]])[0]


kT_modes = brentq(softest, 10 * meV, 60 * meV)
E_modes = F_modes**2 / (2 * K_modes)
assert abs(kT_modes / E_modes.sum() - 1) < 1e-3
print(f"two modes: F = {F_modes} eV/nm, K = {K_modes} eV/nm^2")
print(f"  separate E_JT = {E_modes/meV} meV, threshold {kT_modes/meV:.2f} meV")

# Other ensembles: exactly one electron, and two equivalent spin channels
kT_canonical = brentq(lambda kT: curvature(
    lambda Q: -kT * logsumexp(-doublet(Q) / kT) + K * Q**2 / 2),
    0.5 * E_JT, 4 * E_JT)
kT_unpolarized = threshold(lambda Q: np.tile(doublet(Q), 2))
assert abs(kT_canonical / E_JT - 2) < 1e-4
assert abs(kT_unpolarized / E_JT - 1.5) < 1e-4
print(f"threshold, canonical single electron = {kT_canonical/meV:.2f} meV")
print(f"threshold, two equivalent spin channels = {kT_unpolarized/meV:.2f} meV")

# Extrapolated energy at the undistorted geometry
kT_used = 50 * meV
band, free, _ = electronic(doublet(0.0), kT_used)
extrapolated = (band + free) / 2
assert abs(extrapolated + kT_used * np.log(2)) < 1e-12
print(f"Q = 0, kT = {kT_used/meV:.0f} meV: free energy {free/meV:.2f} meV, "
      f"extrapolated {extrapolated/meV:.2f} meV")

print("Neglected effects, rough inputs:")
# Remote levels: other spin channel (2 states) and upper crystal-field triplet
remote = 1.0
all_levels = np.concatenate([doublet(0.0), np.full(5, remote)])
leak = electronic(all_levels, kT_used)[2][2:].sum()
assert leak < 1e-6
print(f"remote levels at {remote:.1f} eV: population {leak:.1e} at "
      f"kT = {kT_used/meV:.0f} meV")

# Spin-orbit splitting of the undistorted doublet
so = 2 * meV
kT_so = threshold(lambda Q: np.array([-1, 1]) * np.hypot(F * Q, so / 2))
assert abs(kT_so / (so / (4 * np.arctanh(so / (4 * E_JT)))) - 1) < 1e-5
print(f"spin-orbit splitting {so/meV:.0f} meV: threshold {kT_so/meV:.3f} meV")

# Dispersion of the defect band between periodic images
cells = 16
half_width = 5 * meV
band_k = half_width * np.cos(2 * np.pi * (np.arange(cells) + 0.5) / cells)
kT_band = threshold(lambda Q: np.concatenate([band_k - F * Q, band_k + F * Q]),
                    electrons=cells)
assert kT_band < E_JT
print(f"defect band width {2*half_width/meV:.0f} meV: threshold "
      f"{kT_band/meV:.2f} meV")

# Small strain that splits the doublet by 2*bias
bias = 0.5 * meV


def strained(Q):
    return np.array([-1, 1]) * (F * Q + bias)


q_at = equilibrium(E_JT, strained)[0] / Q0
q_above = equilibrium(kT_used, strained)[0] / Q0
assert abs(q_above / (bias / (2 * (kT_used - E_JT))) - 1) < 0.01
print(f"strain splitting {2*bias/meV:.0f} meV: Q/Q0 = {q_at:.3f} at kT = E_JT, "
      f"{q_above:.4f} at {kT_used/meV:.0f} meV")

# Quadratic coupling along the favoured direction of the trough
warp = 0.05


def warped(Q):
    return np.array([-1, 1]) * F * Q * (1 + warp * Q / Q0)


def deepest(kT):
    start = free_energy(0.0, kT, warped)
    return min(free_energy(q * Q0, kT, warped) - start
               for q in np.linspace(0.1, 1.3, 121))


kT_warp = brentq(deepest, 0.8 * E_JT, 1.3 * E_JT, xtol=1e-8)
cold_warp = minimize_scalar(lambda Q: warped(Q).min() + K * Q**2 / 2,
                            bounds=(0, 3 * Q0), method="bounded")
assert E_JT < kT_warp < -cold_warp.fun
print(f"quadratic/linear coupling at Q0 = {warp:.2f}: threshold "
      f"{kT_warp/meV:.2f} meV, zero-T gain {-cold_warp.fun/meV:.2f} meV")

# Zero-point motion of the carbon neighbours
mass = 12 * const.atomic_mass
omega = np.sqrt(K * const.e / const.nano**2 / mass)
quantum = const.hbar * omega / const.e
spread = np.sqrt(const.hbar / (2 * mass * omega)) / const.nano
print(f"vibrational quantum (mass 12 u) = {quantum/meV:.1f} meV, "
      f"E_JT/quantum = {E_JT/quantum:.2f}")
print(f"zero-point rms displacement = {spread:.4f} nm")


# Levels that depend on occupation: energy penalty (U/2)*sum f(1-f)
def feedback(kT, U, seed=1e-4):
    """Growth of a small occupation difference in one self-consistency cycle."""
    f = np.array([1 + seed, 1 - seed]) / 2
    Q = F * (f[0] - f[1]) / K
    new = electronic(doublet(Q) + U * (0.5 - f), kT)[2]
    return (new[0] - new[1]) / seed - 1


for U in (-0.02, 0.1, 1.0):
    kT_U = brentq(feedback, 5 * meV, 1.0, args=(U,))
    assert abs(kT_U / (E_JT + U / 4) - 1) < 1e-5
    print(f"occupation penalty U = {U:.2f} eV: threshold {kT_U/meV:.1f} meV")

print("verified")
```

Printed output:

```
coupling F = 4.0 eV/nm, stiffness K = 400 eV/nm^2
zero-temperature distortion Q0 = 0.0100 nm
zero-temperature stabilization E_JT = 20.00 meV
threshold smearing from curvature = 20.000 meV
same threshold as kT/k = 232 K
smearing (meV) | Q/Q0 | free-energy gain (meV)
     5 | 0.9993 | 13.0719
    10 | 0.9575 | 6.5305
    15 | 0.7755 | 1.7694
    18 | 0.5254 | 0.2937
    19 | 0.3795 | 0.0742
    25 | 0.0000 | 0.0000
    50 | 0.0000 | 0.0000
at kT = 0.99 E_JT: Q/Q0 = 0.1725, square-root law 0.1715
two modes: F = [4. 3.] eV/nm, K = [400. 900.] eV/nm^2
  separate E_JT = [20.  5.] meV, threshold 25.00 meV
threshold, canonical single electron = 40.00 meV
threshold, two equivalent spin channels = 30.00 meV
Q = 0, kT = 50 meV: free energy -69.31 meV, extrapolated -34.66 meV
Neglected effects, rough inputs:
remote levels at 1.0 eV: population 1.0e-08 at kT = 50 meV
spin-orbit splitting 2 meV: threshold 19.996 meV
defect band width 10 meV: threshold 19.84 meV
strain splitting 1 meV: Q/Q0 = 0.327 at kT = E_JT, 0.0083 at 50 meV
quadratic/linear coupling at Q0 = 0.05: threshold 20.30 meV, zero-T gain 22.22 meV
vibrational quantum (mass 12 u) = 37.3 meV, E_JT/quantum = 0.54
zero-point rms displacement = 0.0068 nm
occupation penalty U = -0.02 eV: threshold 15.0 meV
occupation penalty U = 0.10 eV: threshold 45.0 meV
occupation penalty U = 1.00 eV: threshold 270.0 meV
verified
```
